Nondestructive Two-Current Self-Reference Reading and Its Half-Current Optimum

A magnetic tunnel junction stores a bit in the relative direction of two magnetic layers. Its resistance is low when they are parallel (P) and high when they are antiparallel (AP). A simple read sends a current through the cell and compares the voltage with a reference shared by many cells. Since the tunnel resistance depends steeply on barrier thickness, a P cell with a thick barrier can look like an AP cell with a thin one. A cell could instead serve as its own reference, but writing it to a known state for comparison destroys the stored bit.

There is another difference to use. The AP resistance falls noticeably as the current rises, while the P resistance changes little. Two reads of the same unchanged state, at different currents, can therefore reveal which state it is. The question is how large the signal is and how the two currents should be chosen.

**Setting and conventions**

The first read uses current I₁ and the second I₂, with 0 < I₁ < I₂. Both have the same polarity, and neither switches the cell. The value of I₂ is fixed by the permitted probability of disturbing the bit.

Resistance here means the static ratio V/I, not the slope dV/dI. The model is

R_P(I) = R_P, a constant,

R_AP(I) = R₀ − kI, with k > 0, for 0 ≤ I ≤ I₂.

We assume R_AP(I₂) > R_P, so the AP state remains the more resistive one. A selection transistor of constant resistance R_T is in series. With

p = R_P + R_T, a = R₀ + R_T, A₂ = a − kI₂,

the bit-line voltages in the two states are

V_P(I) = pI,

V_AP(I) = (a − kI)I = aI − kI².

If the slope dV/dI had been measured as R₀ − k′I, integration from zero would give V = R₀I − k′I²/2. The static law would still be linear, with k = k′/2.

The first voltage V₁ is held on a capacitor. The second, V₂, is scaled by a divider of ratio α. Storage and divider are taken to draw no current. The comparator forms

d = V₁ − αV₂,

and reports AP if d > 0 and P if d < 0. The two margins, each positive for a correct decision, are

m_AP = V₁,AP − αV₂,AP,

m_P = αV₂,P − V₁,P.

**Theorem**

Under these assumptions, with I₂ held fixed:

(i) If α = I₁/I₂, the P state gives d = 0 and the AP state gives

S = kI₁(I₂ − I₁).

This signal has its unique maximum at I₁ = I₂/2, where S = kI₂²/4.

(ii) If α is instead chosen to make the smaller of the two margins as large as possible, that margin is

m = S p/(p + A₂).

It too has its unique maximum at I₁ = I₂/2.

Part (i) is the self-reference signal. Part (ii) is needed because a comparator cannot reliably recognize a P state that gives zero.

**Lemma 1: the nulled signal**

For α = I₁/I₂, the P state gives d = 0, and the AP state gives d = I₁[R_AP(I₁) − R_AP(I₂)], whatever the form of R_AP(I).

Proof. In the P state,

d = pI₁ − (I₁/I₂)pI₂ = 0.

In the AP state,

d = I₁[R_AP(I₁) + R_T] − (I₁/I₂)I₂[R_AP(I₂) + R_T]

= I₁[R_AP(I₁) − R_AP(I₂)].

The transistor resistance cancels, as does any constant part of R_AP. ∎

**Lemma 2: the best divider**

Let S > 0 be the AP signal of Lemma 1. The largest attainable value of the smaller margin is m = S p/(p + A₂), where A₂ is the total AP path resistance at I₂.

Proof. Write α = I₁/I₂ + δ. At δ = 0 the margins are S and 0, so

m_AP = S − δV₂,AP,

m_P = δV₂,P.

Both second voltages are positive. Hence m_AP falls and m_P rises as δ increases. At the crossing, any change of δ lowers one margin, so the smaller margin is largest there. Equality gives

S − δV₂,AP = δV₂,P,

δ = S/(V₂,AP + V₂,P).

Inserting this into m_P, with V₂,P = pI₂ and V₂,AP = A₂I₂, gives

m = S V₂,P/(V₂,AP + V₂,P) = S p/(p + A₂). ∎

Setting m_AP = m_P directly gives the divider ratio itself:

α = (V₁,AP + V₁,P)/(V₂,AP + V₂,P).

**Proof of the theorem**

Insert the linear law into Lemma 1:

S = I₁[(R₀ − kI₁) − (R₀ − kI₂)] = kI₁(I₂ − I₁).

To find the maximum, complete the square:

I₁(I₂ − I₁) = I₂²/4 − (I₁ − I₂/2)².

The subtracted square is zero at I₁ = I₂/2 and positive elsewhere. Since k > 0, this is the unique maximum over the whole interval, and S = kI₂²/4 there. This proves (i).

For (ii), Lemma 2 multiplies S by p/(p + A₂). This factor is positive and depends on I₂ but not on I₁. It changes the height of the maximum, not its position. ∎

The two ends of the interval explain the result. As I₁ approaches zero, the resistance difference is large but there is little current to turn it into voltage. As I₁ approaches I₂, the current is ample but the resistance difference vanishes. The signal is their product.

Because A₂ > p, the balanced margin is less than S/2. Moving the divider costs the AP state more voltage than it gives the P state.

**Remark 1: what must be held fixed**

The half rule answers a question at fixed I₂. At fixed I₁,

dS/dI₂ = kI₁ > 0,

so the signal has no interior maximum in I₂ within the range of the linear law. The second current should then be as large as disturbance and the other limits of the cell allow.

**Remark 2: voltage margin is not divider tolerance**

Both margins are positive when

I₁/I₂ < α < V₁,AP/V₂,AP.

The upper limit divided by the lower one is (a − kI₁)/(a − kI₂), so the relative width of the window is

(a − kI₁)/(a − kI₂) − 1 = k(I₂ − I₁)/A₂.

This width grows as I₁ falls. A circuit limited by the accuracy of its ratios may therefore favour a smaller I₁ than one limited by a fixed voltage error.

**Remark 3: a falling parallel resistance**

Suppose R_P also falls, as R_P − qI. Then V_P = (p − qI)I, and P₂ = p − qI₂ is assumed positive. The balanced divider gives

m = αV₂,P − V₁,P

= [(V₁,AP + V₁,P)V₂,P − V₁,P(V₂,AP + V₂,P)]/(V₂,AP + V₂,P)

= (V₁,AP V₂,P − V₁,P V₂,AP)/(V₂,AP + V₂,P).

The numerator is I₁I₂ times

(a − kI₁)(p − qI₂) − (p − qI₁)(a − kI₂)

= ap − aqI₂ − kpI₁ + kqI₁I₂ − ap + kpI₂ + aqI₁ − kqI₁I₂

= (kp − qa)(I₂ − I₁).

The denominator is I₂(A₂ + P₂). Therefore

m = (kp − qa)I₁(I₂ − I₁)/(A₂ + P₂).

With the decision rule stated above, the margin is positive only if k/a > q/p, and its optimum then remains at one half. If the inequality is reversed, the signal changes sign and the comparator's decision would have to be reversed too. At equality there is no signal. What counts is the difference between the relative slopes of the two complete current paths.

**Remark 4: a curved antiparallel resistance**

The value one half follows from the linear law; a curved law generally moves the optimum. Let the AP resistance fall by the same total D = kI₂ at I₂, but as the nth power of current:

R_AP(I) = R₀ − D(I/I₂)ⁿ, n > 0.

With u = I₁/I₂, Lemma 1 gives

S = DI₂u(1 − uⁿ),

dS/du = DI₂[1 − (n + 1)uⁿ].

The derivative is positive at small u and changes sign once, at

u = (n + 1)^(−1/n).

This is 1/2 for n = 1 and 1/√3 ≈ 0.577 for n = 2. Lemma 2 still applies because R_P is constant, so the balanced margin has the same optimum. The quadratic case matters physically: if R_AP is a smooth and even function of current, its expansion about zero has no linear term. The linear law is then an approximation over the working range.

**A worked cell**

Take R_P = 2000 Ω, R₀ = 4000 Ω, R_T = 1000 Ω, k = 8 Ω/µA and I₂ = 40 µA. Then

p = 3000 Ω, a = 5000 Ω, A₂ = 5000 − 8 × 40 = 4680 Ω.

The best first current is 20 µA. The nulled signal is

S = 8 × 20 × (40 − 20) µV = 3200 µV = 3.20 mV,

and the balanced margin is

m = 3.20 × 3000/(3000 + 4680) mV = 1.25 mV.

The first voltages are 96.80 mV in AP and 60.00 mV in P. The second are 187.20 mV and 120.00 mV. Thus

α = (96.80 + 60.00)/(187.20 + 120.00) = 0.5104.

The scaled second voltages are 95.55 mV and 61.25 mV. One lies 1.25 mV below its stored partner, the other 1.25 mV above.

The permitted divider window runs from 0.5000 to 0.5171, a relative width of 3.4%. At I₁ = 5 µA the width would be 6.0%, as Remark 2 predicts, although the voltage signal would be smaller.

Current matching is equally demanding. With α unchanged, a first current 1% too high cuts the P margin to 0.65 mV. One 1% too low cuts the AP margin to 0.31 mV. The maximum is flat when the divider is readjusted with I₁, but an unnoticed current error is a different matter: it shifts a stored voltage of tens of millivolts against a margin of about one.

**What self-reference gains and costs**

An external reference midway between the two second voltages would be at 153.60 mV, with a nominal margin of 33.60 mV. That is about 27 times the self-reference margin, so self-reference is worthwhile only if cell spread defeats the shared reference.

To compare them, multiply both zero-current junction resistances by s, keeping R_T, the currents, α and the external reference fixed. If the relative fall of R_AP is set by junction voltage, then to leading order it is proportional to sR₀I. Multiplying by the resistance sR₀ makes the slope scale as s²k.

For s = 1.5, the external reference misreads P by 6.4 mV, while the self-reference margins are 4.58 mV for AP and 1.67 mV for P. For s = 0.7, the external reference misreads AP by 7.9 mV. With the linear law self-reference gives the correct sign, but its AP margin is only 0.05 mV, too small to be useful against the noise estimated below. The reason is visible when the AP margin is written as

m_AP = k(αI₂² − I₁²) − a(αI₂ − I₁).

For a thin barrier the positive first term shrinks as s², while the subtracted term shrinks more slowly. The small positive value at s = 0.7 is a near-cancellation and depends on the linear law. If the relative AP fall is quadratic in junction voltage, with the same drop at I₂ and α balanced on the nominal cell, the drop scales roughly as s³. The AP margin at s = 0.7 is then −0.46 mV, and self-reference fails below s ≈ 0.78, before the external reference does at s ≈ 0.75. With the linear law the external reference has the larger margin for s between about 0.76 and 1.40. The useful gain is therefore on the thick-barrier side. Self-reference removes the shared voltage threshold, not all dependence on the cell.

**Comparison with real cells and neglected effects**

The parameters are round values in the rough range of a perpendicular CoFeB/MgO cell about 70 nm wide. Real junctions break both resistance laws to some degree. A parallel slope q = 0.5 Ω/µA lowers the margin from 1.25 to 1.12 mV, and q = 4.8 Ω/µA would remove it. A quadratic AP fall with the same total drop at I₂ gives 1.92 mV at its own optimum; staying at one half then costs 2.6% of that value. A square-law transistor with 600 mV of gate overdrive gives 1.33 mV at a current ratio of 0.501. If its resistance rises with slope t, Remark 3 applies with k replaced by k − t and q by −t. The factor kp − qa becomes kp + t(a − p), which is larger because a > p; here, with t ≈ 0.9 Ω/µA, this outweighs the small rise of the denominator. This assumes a grounded source, so that t is the same in both states. With the junction on the source side, the junction voltage reduces the overdrive more in AP than in P, and the best margin falls to 0.83 mV at a current ratio of 0.46.

Temperature can also reduce the margin. If heating lowers R₀ by 10% and k by 20% while α stays fixed, the AP margin falls to 0.75 mV and the P margin remains 1.25 mV. These percentages are assumed, not calculated from a material model.

At 358 K, a 100 fF storage capacitor has an rms sampling noise √(k_BT/C) = 0.22 mV, where k_B is Boltzmann's constant. The nominal margin is 5.6 times this. That figure counts the stored voltage alone. The unfiltered noise of the second read on a 200 fF line, together with the shot noise of the biased junction, raises the noise on d to about 0.26 mV and lowers the ratio to about 4.8, before comparator noise is included. An uncorrected comparator offset of a few millivolts, a rough figure, would exceed the margin, so such a circuit would need offset cancellation. With a further 200 fF on the line, and the AP path treated as a fixed resistor of a − kI₁ = 4840 Ω, the settling time constant is about 1.5 ns. Starting from zero, the first AP voltage is then still about 0.1 mV low after 10 ns, less than a tenth of the margin. A leakage of 10 pA over the same time changes the stored voltage by only 1 µV.

The limit on I₂ can be estimated from a single-domain perpendicular magnet whose barrier is lowered by the read current. For small probabilities,

P_disturb ≈ (t/τ₀) exp[−Δ(1 − I/I_c)²].

Take a barrier Δ = 60 in units of k_BT, a critical current I_c = 120 µA, an attempt time τ₀ = 1 ns and a read time t = 10 ns. At 40 µA the exponent is −60 × (2/3)² = −26.7, and the probability is 2.6 × 10⁻¹¹ per read. Keeping I₁ = 20 µA and raising I₂ to 60 µA doubles S to 6.40 mV, but raises the probability to 3.1 × 10⁻⁶. These probabilities show the steep trend, not absolute values. The formula is a steady escape rate and overestimates a pulse only a few damping times long: for a damping time of 1.5 ns, the same single-domain model followed over 10 ns gives about 5 × 10⁻¹² and 2 × 10⁻⁷. Δ must be taken at the temperature of use; a barrier of 60 at 300 K is about 50 at 358 K, which gives 2 × 10⁻⁹ at 40 µA. The often-used form with exponent 1 in place of 2 gives 4 × 10⁻¹⁷ at 40 µA. Δ and I_c are also assumed independently: an ideal single domain with Δ = 60 at 358 K, Gilbert damping 0.01 and spin efficiency near 0.6 would have I_c near 30 µA, and a 70 nm cell may reverse through a domain wall. This is why I₂, rather than I₁, was held fixed in the theorem.

Breakdown is a weaker limit here. The AP junction voltage at I₂ is 147 mV, which across a 1 nm barrier is 1.5 MV/cm. Thin MgO barriers break down at roughly 10 MV/cm, though repeated stress lowers the usable field. For this cell, read disturb therefore limits I₂ well before breakdown does, and the margin that remains is small.

Values computed for the example and the checks

```
R_P, R_0, R_T = 2000, 4000, 1000 ohm
AP slope k = 8.0 ohm/uA; I2 = 40.0 uA
p, a, A2 = 3000, 5000, 4680 ohm
Best I1, P-nulled signal = 20.000 uA
Largest P-nulled signal S = 3.200 mV
Best I1, two-sided margin = 20.00 uA
Largest two-sided margin m = 1.250 mV
V1 in AP, P = 96.80, 60.00 mV
V2 in AP, P = 187.20, 120.00 mV
Balanced divider alpha = 0.51042
Divider window = 0.50000 to 0.51709
Relative window, I1=20 uA = 3.42 %
Relative window, I1=5 uA = 5.98 %
S at I1=20, I2=60 uA = 6.40 mV
Falling R_P: slope q = 0.5 ohm/uA
  margin = 1.123 mV at I1/I2 = 0.500
  slope q that kills the signal = 4.80 ohm/uA
Quadratic R_AP fall: best I1/I2 = 0.5774
  margin = 1.925 mV; loss at half = 2.57 %
Triode transistor, overdrive 600 mV:
  margin = 1.333 mV at I1/I2 = 0.501
I1 1% high: P margin = 0.650 mV
I1 1% low: AP margin = 0.314 mV
Hot cell (R_0 -10%, k -20%), same divider:
  AP, P margins = 0.750, 1.250 mV
External reference at I2 = 153.60 mV
  nominal margin = 33.60 mV
Barrier resistance factor 0.7:
  self-reference AP, P = 0.050, 1.000 mV
  external AP, P = -7.87, 57.60 mV
Barrier resistance factor 1.5:
  self-reference AP, P = 4.583, 1.667 mV
  external AP, P = 97.60, -6.40 mV
Temperature of use = 358 K
Storage, line C = 100, 200 fF
Storage noise (rms) = 0.222 mV
Margin / noise = 5.62
Leakage 10 pA, 10 ns: 1.00 uV
Settling time constant = 1.45 ns
AP settling error after read = 0.099 mV
Barrier = 60 kT; critical current = 120 uA
Attempt time = 1 ns
Disturb per read at 40 uA = 2.62e-11
Disturb per read at 60 uA = 3.06e-06
AP junction voltage at I2 = 147.2 mV
Field in 1.0 nm barrier = 1.47 MV/cm
```
